\section*{Compensating donors and acceptor incorporation at fixed dopant activities}

\section*{The problem}

A semiconductor layer grows in contact with sources of an acceptor A and a donor D. Each dopant is singly charged when ionised. The incorporated dopants are in equilibrium with the sources and with the carriers at the growth temperature $T$. The layer is neutral and nondegenerate, and dopants occupy a small fraction of the available sites. We ask how a compensating donor changes the incorporation of the acceptor.

We must say which dopant activities are held fixed. Bringing in more D means raising the activity of D. Bringing in another donor S can be done with the activities of A and D held fixed. Both operations are treated below.

The algebra uses atomic units, so the elementary charge is one and the Coulomb energy of two unit charges in a medium of relative permittivity $\varepsilon$ is $1/(\varepsilon r)$. The Fermi level $E_F$ is measured upwards from the valence band edge. Square brackets denote concentrations, $p$ and $n$ are the hole and electron densities, and $k$ is the Boltzmann constant.

\section*{(a) Mass-action laws}

\textbf{Question.} Express $[\mathrm A^-]$ and $[\mathrm D^+]$ through the hole density and constants set by temperature and activities.

\textbf{Solution.} Let $G_A$ be the free energy needed to form A$^-$ on one site when $E_F=0$. It includes the cost of taking the dopant atom from its source, $-\mu_A$, and of returning any displaced host atom to its reservoir. The extra electron on A$^-$ comes from the electron reservoir at energy $E_F$, so the cost at a general Fermi level is $G_A-E_F$. D$^+$ gives an electron to that reservoir, and its cost is $G_D+E_F$.

A site that is either in its host state, with weight 1, or occupied by A$^-$ has the occupation probability
\begin{equation}
P_A=\frac{e^{-(G_A-E_F)/kT}}{1+e^{-(G_A-E_F)/kT}}\simeq e^{-(G_A-E_F)/kT}.
\end{equation}
The last form holds because $P_A\ll1$. We take $N_0$ acceptor sites per volume and, for simplicity, the same density of donor sites. Then
\begin{equation}
[\mathrm A^-]=N_0e^{-(G_A-E_F)/kT},\qquad
[\mathrm D^+]=N_0e^{-(G_D+E_F)/kT}.
\label{sites}
\end{equation}
For nondegenerate parabolic bands with effective densities of states $N_v,N_c$ and gap $E_g$,
\begin{equation}
p=N_ve^{-E_F/kT},\qquad n=N_ce^{-(E_g-E_F)/kT},\qquad
np=N_cN_ve^{-E_g/kT}\equiv n_i^2 .
\end{equation}
Multiplying $[\mathrm A^-]$ by $p$ cancels $E_F$. Dividing $[\mathrm D^+]$ by $p$ does the same:
\begin{align}
[\mathrm A^-]\,p&=N_0N_ve^{-G_A/kT}\equiv\alpha,\label{A}\\
\frac{[\mathrm D^+]}{p}&=\frac{N_0}{N_v}e^{-G_D/kT}\equiv r_D .\label{D}
\end{align}
The source chemical potential is $\mu_A=\mu_A^\circ+kT\ln a_A$, with $a_A$ the activity. Since $G_A$ contains $-\mu_A$, we have $\alpha\propto a_A$. In the same way $r_D\propto a_D$. If D is hydrogen supplied by an ideal H$_2$ gas, then $\mu_{\mathrm H}=\tfrac12\mu_{\mathrm H_2}$, and $r_{\mathrm H}$ varies as the square root of the H$_2$ pressure.

Equation (\ref{A}) is the equilibrium constant of a reaction that makes an ionised acceptor and a hole together. Removing holes drives it towards more acceptors. A donor is made by consuming a hole, so removing holes suppresses it.

\section*{(b) The donor-acceptor product}

\textbf{Question.} What does $[\mathrm D^+][\mathrm A^-]$ depend on, and when is it constant?

\textbf{Solution.} Insert $[\mathrm D^+]=r_Dp$ and $[\mathrm A^-]=\alpha/p$:
\begin{equation}
[\mathrm D^+][\mathrm A^-]=\alpha r_D\ \propto\ a_Aa_D .
\label{product}
\end{equation}
The hole density cancels because the two ions carry opposite charges: creating both exchanges no net electron with the reservoir. The product is therefore independent of the Fermi level at fixed temperature, but not of the activities.

If a different donor S is added while $a_A$ and $a_D$ are fixed, $[\mathrm D^+][\mathrm A^-]$ is constant. If D itself is added by raising $a_D$ at fixed $a_A$, the product rises in proportion to $a_D$. The constancy thus concerns a donor already present, not the one whose supply is being increased.

\section*{(c) Neutrality and the direction of the change}

\textbf{Question.} Let S obey $[\mathrm S^+]=r_Sp$, and let there also be a fixed density $Q\ge0$ of positive charge, such as fully ionised donors whose number does not respond to equilibrium. Show that more donor charge lowers $p$ and raises $[\mathrm A^-]$. Find $p$.

\textbf{Solution.} Charge neutrality reads
\begin{equation}
p+[\mathrm D^+]+[\mathrm S^+]+Q=n+[\mathrm A^-].
\end{equation}
With $n=n_i^2/p$, the laws of part (a) and the abbreviation $R=r_D+r_S$,
\begin{equation}
(1+R)p+Q=\frac{n_i^2+\alpha}{p}.
\label{neutral}
\end{equation}
As $p$ goes from zero to infinity, the left side increases from $Q$ without bound and the right side falls from infinity to zero. They cross once. Raising $r_D$, $r_S$ or $Q$ lifts the left curve at every $p>0$ and leaves the right curve in place, so the crossing moves to smaller $p$. Because $\alpha$ is fixed, $[\mathrm A^-]=\alpha/p$ rises.

Multiplication of (\ref{neutral}) by $p$ gives $(1+R)p^2+Qp-(n_i^2+\alpha)=0$. Its positive root, with the numerator rationalised, is
\begin{equation}
p=\frac{2(n_i^2+\alpha)}
{Q+\sqrt{Q^2+4(1+R)(n_i^2+\alpha)}} .
\label{root}
\end{equation}
For $Q=0$ this becomes
\begin{equation}
p=\sqrt{\frac{n_i^2+\alpha}{1+R}},\qquad
[\mathrm A^-]=\alpha\sqrt{\frac{1+R}{n_i^2+\alpha}} .
\label{closed}
\end{equation}
No assumption that the layer is p-type was used. As a case where electrons matter, take $\alpha=4n_i^2$, $r_D=3$ and $r_S=Q=0$. Equation (\ref{closed}) gives $p/n_i=\sqrt{5/4}=1.118$. A numerical solution with full site statistics and Fermi--Dirac carriers, for a gap of 1.5 eV and otherwise the parameters of part (e), also gives 1.118.

\section*{(d) How strong is the response?}

\textbf{Question.} Find the logarithmic sensitivity of $[\mathrm A^-]$ to the activity of D, and compare the limits of many equilibrium donors and much fixed charge.

\textbf{Solution.} Differentiate (\ref{neutral}) with respect to $\ln r_D$ at fixed $r_S$, $Q$ and $\alpha$. Since $dr_D/d\ln r_D=r_D$ and $dp/d\ln r_D=p\,(d\ln p/d\ln r_D)$,
\begin{equation}
r_Dp+(1+R)p\frac{d\ln p}{d\ln r_D}
=-\frac{n_i^2+\alpha}{p}\frac{d\ln p}{d\ln r_D}.
\end{equation}
Replace $(n_i^2+\alpha)/p$ by $(1+R)p+Q$ and collect terms. Because $\ln[\mathrm A^-]=\ln\alpha-\ln p$,
\begin{equation}
\frac{d\ln[\mathrm A^-]}{d\ln r_D}
=\frac{r_Dp}{2(1+R)p+Q}<\frac12 .
\label{slope}
\end{equation}
For small $r_D$ the response is weak, since D carries little of the positive charge. For $Q=0$ and $r_D\gg1+r_S$ it approaches one half. The donor's own incorporation is suppressed as it removes holes, so in the dilute limit doubling its activity raises $[\mathrm A^-]$ by at most $\sqrt2$. The Coulomb correction of part (g) can lift the factor above this bound: for the doubling of the hydrogen activity in part (e) it gives 1.51 instead of 1.40.

A fixed charge has no such feedback. When $Q^2\gg4(1+R)(n_i^2+\alpha)$, equation (\ref{root}) gives $p\simeq(n_i^2+\alpha)/Q$, hence
\begin{equation}
[\mathrm A^-]\simeq\frac{\alpha}{n_i^2+\alpha}\,Q .
\end{equation}
For $\alpha\gg n_i^2$ the acceptor follows the fixed donor charge one for one. For $\alpha\ll n_i^2$ electrons supply most of the compensating negative charge, and the acceptor supplies only the small fraction $\alpha/n_i^2$.

\section*{(e) Magnesium and hydrogen in gallium nitride}

\textbf{Question.} Apply the result to Mg-doped GaN at 1300 K, with hydrogen as D and silicon as S. Choose the Mg activity so that $p=10^{18}\,\mathrm{cm^{-3}}$ without donors. Compare adding hydrogen, then either doubling its activity or adding silicon.

\textbf{Solution.} The rough model parameters are a gap of 2.8 eV at growth, electron and hole masses of 0.2 and 1.5 electron masses, $\varepsilon=9.5$, and $N_0=4.4\times10^{22}\,\mathrm{cm^{-3}}$. They give $kT=0.112$ eV, $N_v=4.16\times10^{20}\,\mathrm{cm^{-3}}$ and $n_i=3.4\times10^{14}\,\mathrm{cm^{-3}}$. Thus $n_i^2$ is negligible beside $\alpha=10^{36}\,\mathrm{cm^{-6}}$. The largest $p/N_v$ is 0.0024, so the holes are nondegenerate.

Set $r_{\mathrm H}=24$. Then $1+R=25$ and
\begin{equation}
p=\frac{10^{18}}{\sqrt{25}}=2.0\times10^{17},\quad
[\mathrm{Mg}^-]=\frac{10^{36}}{2.0\times10^{17}}=5.0\times10^{18},
\end{equation}
in $\mathrm{cm^{-3}}$, with $[\mathrm H^+]=24p=4.8\times10^{18}\,\mathrm{cm^{-3}}$. The hole density falls fivefold and the ionised Mg concentration rises fivefold. The Fermi level moves up from 0.68 to 0.86 eV.

Now either raise the H$_2$ pressure fourfold, so that $r_{\mathrm H}=48$, or keep $r_{\mathrm H}=24$ and add silicon with $r_{\mathrm{Si}}=24$. In both cases $1+R=49$, so $p=10^{18}/7=1.43\times10^{17}\,\mathrm{cm^{-3}}$ and $[\mathrm{Mg}^-]=7.0\times10^{18}\,\mathrm{cm^{-3}}$. The hydrogen concentrations differ:
\begin{align}
\text{more H:}&\quad [\mathrm H^+]=48p=6.86\times10^{18}\,\mathrm{cm^{-3}},\\
\text{Si added:}&\quad [\mathrm H^+]=24p=3.43\times10^{18}\,\mathrm{cm^{-3}} .
\end{align}
The product $[\mathrm H^+][\mathrm{Mg}^-]$ was $2.4\times10^{37}\,\mathrm{cm^{-6}}$ before this step. It doubles to $4.8\times10^{37}$ when hydrogen is added and stays at $2.4\times10^{37}$ when silicon is added. The Fermi level and the acceptor concentration are the same in the two cases, so the difference comes from the hydrogen activity.

If silicon is instead incorporated as a fixed $Q=5\times10^{18}\,\mathrm{cm^{-3}}$, equation (\ref{root}) gives
\begin{equation}
p=\frac{2\times10^{36}}{5\times10^{18}+\sqrt{25+100}\times10^{18}}
=1.24\times10^{17}\,\mathrm{cm^{-3}} .
\end{equation}
Then $[\mathrm{Mg}^-]=8.1\times10^{18}$ and $[\mathrm H^+]=3.0\times10^{18}\,\mathrm{cm^{-3}}$, with the same product as before silicon was added.

\section*{(f) Neutral acceptors and pairs}

\textbf{Question.} Some acceptors hold a bound hole, and some A$^-$ and D$^+$ form neutral pairs. Does this alter the ionised concentrations at fixed activities?

\textbf{Solution.} Let $E_A$ be the energy needed to free the bound hole into the valence band, and let $g$ be the degeneracy of the neutral state relative to the ionised one. Forming A$^0$ costs $G_A-E_A$, because it exchanges no net electron with the reservoir. Hence
\begin{equation}
[\mathrm A^0]=gN_0e^{-(G_A-E_A)/kT}
=\frac{g\alpha}{N_v}e^{E_A/kT}.
\end{equation}
For a pair with binding energy $E_b$ and one donor position beside each acceptor site, the cost is $G_A+G_D-E_b$, so
\begin{equation}
[\mathrm{AD}]=N_0e^{-(G_A+G_D-E_b)/kT}
=\frac{[\mathrm A^-][\mathrm D^+]}{N_0}e^{E_b/kT}.
\label{pair}
\end{equation}
Neither concentration depends on $E_F$, and neither enters neutrality. In the dilute limit they add to the total dopant content and leave the ionised concentrations unchanged. The sources supply the additional atoms; with a fixed total number of dopants this would not hold.

For Mg take $E_A=0.20$ eV and $g=4$, which gives $[\mathrm{Mg}^0]=5.7\times10^{16}\,\mathrm{cm^{-3}}$ in every case. With $E_b=0.70$ eV and $r_{\mathrm H}=24$ there are $2.8\times10^{17}$ pairs per $\mathrm{cm^3}$, or 6 percent of $[\mathrm{Mg}^-]$. This number is proportional to the count of equivalent hydrogen positions beside Mg. Four positions would give 23 percent and would raise the final gain in holes of part (h) from 2.3 to 2.5. Silicon at fixed hydrogen activity leaves this number unchanged; doubling the hydrogen activity doubles it.

These laws were tested by enumerating the states of a metal site and a neighbouring interstitial site, with binding and site exclusion, and solving neutrality with Fermi--Dirac carriers. Over the five doping cases of part (e), the largest relative deviation of any concentration from the dilute formulas was 0.04 percent.

\section*{(g) Coulomb correlation}

\textbf{Question.} Each charge attracts a cloud of opposite charge. Estimate how far this shifts the results.

\textbf{Solution.} Let $\phi$ be the potential around a test ion of charge $q$. Mobile unit charges with signs $z_i=\pm1$ have the local densities $c_ie^{-z_i\phi/kT}$. Expanding to first order and using $\sum_iz_ic_i=0$, the charge density is $-\phi\sum_ic_i/kT$. Poisson's equation then gives
\begin{equation}
\nabla^2\phi=\kappa^2\phi,\qquad
\kappa^2=\frac{4\pi}{\varepsilon kT}\sum_ic_i,\qquad
\phi=\frac{q}{\varepsilon r}e^{-\kappa r}.
\end{equation}
Subtracting the ion's own potential $q/(\varepsilon r)$ and letting $r\to0$ leaves the cloud potential $-\kappa q/\varepsilon$. Charging the ion from $q=0$ to 1 at fixed $\kappa$ costs
\begin{equation}
\int_0^1\left(-\frac{\kappa q}{\varepsilon}\right)dq
=-\frac{\kappa}{2\varepsilon}\equiv-w .
\end{equation}
The result is the same for a negative ion. Holes and electrons are treated as classical point charges too. This is rough: the thermal wavelength of the holes, $(2/N_v)^{1/3}=1.7$ nm at 1300 K, is comparable to the screening lengths found below.

At a given $E_F$ every charged concentration is multiplied by $s=e^{w/kT}$. For $Q=0$ all terms in neutrality scale alike, so $E_F$ does not change. With $\alpha$ and $r_D$ keeping their dilute definitions, the product becomes
\begin{equation}
[\mathrm D^+][\mathrm A^-]=s^2\alpha r_D .
\end{equation}
Its constancy is therefore a dilute law: adding S changes the total ion density and with it $s$.

Solving for $w$ with the increased concentrations in $\kappa$ gives $s=1.14$ without donors, 1.39 with hydrogen and 1.50 with hydrogen and silicon. For the hydrogen case $w=0.037$ eV; a finite-difference solution of the screening equation at the same $\kappa$ gives the same value. The ionised Mg concentration rises from 1.14 to $6.9\times10^{18}\,\mathrm{cm^{-3}}$ on adding hydrogen, a factor of 6 instead of 5. Adding silicon then raises the product by 16 percent instead of leaving it constant.

These are estimates of size. In the hydrogen case the screening length is 2.1 nm and the corrected charge density is $1.39\times10^{19}\,\mathrm{cm^{-3}}$. A sphere with that radius contains on average only
\begin{equation}
\frac{4\pi}{3}(2.06\times10^{-7}\,\mathrm{cm})^3
(1.39\times10^{19}\,\mathrm{cm^{-3}})\simeq0.5
\end{equation}
charges, so a smooth screening cloud is a crude picture here.

\section*{(h) After cooling}

\textbf{Question.} The dopant totals are frozen in on cooling to 300 K. Does growth with hydrogen give more holes in the finished layer?

\textbf{Solution.} Use the dilute growth concentrations. Pairs contribute equally to both totals, so neutrality at growth with no silicon gives
\begin{equation}
N_{\mathrm{Mg}}-N_{\mathrm H}
=[\mathrm{Mg}^-]+[\mathrm{Mg}^0]-[\mathrm H^+]
=p-n+[\mathrm{Mg}^0].
\end{equation}
This is $2.6\times10^{17}\,\mathrm{cm^{-3}}$ with hydrogen and $1.06\times10^{18}\,\mathrm{cm^{-3}}$ without it. The extra Mg taken up because of the hydrogen does not help while that hydrogen remains.

At 300 K, let $N_A$ acceptors and $N_D$ ionised donors be present. The ratio of neutral to ionised acceptors is $ge^{(E_A-E_F)/kT}=p/K$, with $K=(N_v/g)e^{-E_A/kT}$ evaluated at 300 K. Neglecting electrons,
\begin{equation}
p+N_D=\frac{N_AK}{K+p}.
\end{equation}
Multiplying by $K+p$ and collecting terms,
\begin{equation}
p^2+(N_D+K)p-K(N_A-N_D)=0 .
\end{equation}
Here $N_v=4.61\times10^{19}\,\mathrm{cm^{-3}}$ and $kT=0.02585$ eV, so $K\simeq5.0\times10^{15}\,\mathrm{cm^{-3}}$. The hole densities at 300 K are:
\begin{itemize}
\item grown without hydrogen: $7.0\times10^{16}\,\mathrm{cm^{-3}}$;
\item hydrogen kept, all unpaired: $2.5\times10^{14}\,\mathrm{cm^{-3}}$;
\item hydrogen kept, all paired: $3.4\times10^{16}\,\mathrm{cm^{-3}}$;
\item hydrogen removed, all Mg kept: $1.6\times10^{17}\,\mathrm{cm^{-3}}$.
\end{itemize}
The pair law (\ref{pair}) at 300 K leaves about $10^{13}\,\mathrm{cm^{-3}}$ of unpaired hydrogen, so the paired value applies if pairs can form during cooling.

Removing hydrogen leaves $N_A=5.3\times10^{18}\,\mathrm{cm^{-3}}$, five times the Mg total obtained without hydrogen. Since $p\simeq\sqrt{KN_A}$ for $N_D=0$ and $N_A\gg K$, the gain in holes is 2.3, close to $\sqrt5$.

Silicon that stays in the layer compensates acceptors, and enough of it cancels the gain. In the equilibrium case with both donors, removing hydrogen leaves $7.34\times10^{18}$ Mg and $3.43\times10^{18}$ Si per $\mathrm{cm^3}$. The quadratic then gives $p\simeq K(N_A-N_D)/N_D\simeq6\times10^{15}\,\mathrm{cm^{-3}}$, less than without any donor. At $r_{\mathrm H}=24$ about $3\times10^{17}$ Si per $\mathrm{cm^3}$ already cancels the gain. The value $6\times10^{15}\,\mathrm{cm^{-3}}$ ignores the Coulomb fields of the many charged dopants. Lowering the Mg level by $[\mathrm{Mg}^-]^{1/3}/\varepsilon$ raises it to about $1.4\times10^{16}\,\mathrm{cm^{-3}}$, still below the $8\times10^{16}\,\mathrm{cm^{-3}}$ of the donor-free layer treated the same way. Within this model, co-doping raises the final hole density if the donor increases acceptor uptake during growth and can then be removed without losing the acceptor.

\section*{The model and real GaN layers}

Metal-organic vapour deposition of Mg-doped GaN takes place roughly near 1300 K in gases containing hydrogen, and Mg contents from about $10^{18}$ to a few $10^{19}\,\mathrm{cm^{-3}}$ are typical. The example lies in this range. As-grown layers are often highly resistive and are activated by annealing that drives out hydrogen. The model's paired layer is more conducting than that; further hydrogen uptake during cooling, which it excludes, is a possible reason. Growth may also fix dopant uptake at a surface whose Fermi level differs from that of the neutral interior. A surface $E_F$ higher by 0.1 eV would multiply $[\mathrm{Mg}^-]$ by 2.4. At 300 K the Coulomb fields of charged acceptors lower the Mg level. After hydrogen removal only about 3 percent of the Mg is ionised. A lowering by $[\mathrm{Mg}^-]^{1/3}/\varepsilon$, solved together with neutrality, is 0.009 eV and raises the hole density from 1.6 to $1.9\times10^{17}\,\mathrm{cm^{-3}}$. The gain over the layer grown without hydrogen, treated the same way, becomes 2.4. The numerical prefactor of this lowering is uncertain: using the total Mg density instead, $N_A^{1/3}/\varepsilon=0.026$ eV, would give $2.7\times10^{17}\,\mathrm{cm^{-3}}$. Strain, precipitates, multiply charged native defects and incomplete equilibration are left out, so the absolute densities are rough. The numerical output lists the values used.

\section*{Numbers as computed}
\begin{verbatim}
growth temperature 1300 K, kT 0.1120 eV
room temperature 300 K, kT 0.02585 eV
gap at growth 2.80 eV, permittivity 9.5
masses: electron 0.2, hole 1.5 m_e
site density 4.40e+22 cm^-3
Mg level 0.20 eV, degeneracy 4
Mg-H binding 0.70 eV
Nv 4.159e+20, Nc 2.025e+19 cm^-3 at growth
Nv at room temperature 4.610e+19 cm^-3
ni at growth 3.429e+14 cm^-3
alpha = [Mg-]p 1.000e+36 cm^-6
G of Mg- at E_F=0: 1.873 eV
G of H+ at E_F=0, r_H=24: 0.166 eV
growth equilibrium, closed form, densities in cm^-3:
no donor: r_H 0, r_Si 0, Q 0.00e+00, E_F 0.676 eV
  p 1.000e+18, Mg- 1.000e+18, H+ 0.000e+00, Si+ 0.000e+00
  [H+][Mg-] 0.000e+00 cm^-6, pairs 0.000e+00
H: r_H 24, r_Si 0, Q 0.00e+00, E_F 0.856 eV
  p 2.000e+17, Mg- 5.000e+18, H+ 4.800e+18, Si+ 0.000e+00
  [H+][Mg-] 2.400e+37 cm^-6, pairs 2.822e+17
H doubled: r_H 48, r_Si 0, Q 0.00e+00, E_F 0.894 eV
  p 1.429e+17, Mg- 7.000e+18, H+ 6.857e+18, Si+ 0.000e+00
  [H+][Mg-] 4.800e+37 cm^-6, pairs 5.643e+17
H + Si: r_H 24, r_Si 24, Q 0.00e+00, E_F 0.894 eV
  p 1.429e+17, Mg- 7.000e+18, H+ 3.429e+18, Si+ 3.429e+18
  [H+][Mg-] 2.400e+37 cm^-6, pairs 2.822e+17
H + fixed Si: r_H 24, r_Si 0, Q 5.00e+18, E_F 0.910 eV
  p 1.236e+17, Mg- 8.090e+18, H+ 2.967e+18, Si+ 0.000e+00
  [H+][Mg-] 2.400e+37 cm^-6, pairs 2.822e+17
neutral Mg, all cases 5.734e+16 cm^-3
largest cell-formula deviation 0.044 percent
sensitivity at r_H=1.0, r_Si=0.5: cell 0.2000, formula 0.2000
gap 1.5 eV test, alpha=4ni^2, r_H=3: p/ni cell 1.1177, formula 1.1180
Coulomb correlation at growth:
  no donor: length 5.07 nm, w 0.0149 eV, factor 1.143, Mg- 1.143e+18 cm^-3
  H: length 2.06 nm, w 0.0368 eV, factor 1.389, Mg- 6.947e+18 cm^-3
  H + Si: length 1.67 nm, w 0.0453 eV, factor 1.498, Mg- 1.048e+19 cm^-3
[H+][Mg-] ratio on adding Si, correlated 1.162
finite-difference w for H case 0.0368 eV
Mg- factor for 0.1 eV surface E_F offset 2.44
H case totals: Mg 5.339e+18, H 5.082e+18 cm^-3
total Mg grown without H 1.057e+18 cm^-3
300 K holes, grown without H: 7.047e+16 cm^-3
300 K holes, H kept, all unpaired: 2.546e+14 cm^-3
300 K holes, H kept, all paired: 3.356e+16 cm^-3
300 K holes, H removed: 1.614e+17 cm^-3
unpaired H+ at 300 K equilibrium 1.16e+13 cm^-3
H removed, Mg level lowered by 0.0265 eV: holes 2.667e+17 cm^-3
\end{verbatim}
